# Vacancy return paths around a substitutional donor in silicon

**Question**

I am trying to understand how a vacancy moves a substitutional donor such as phosphorus through silicon. The vacancy sits next to the donor, they exchange places, and the donor has moved by one bond. If they exchange again, the donor is back where it began, so the vacancy must first get to a different neighbour of the donor.

My notes say that this happens around a six-membered ring and "requires reaching a third-neighbour site". I can see it in a drawing, but I cannot prove it. Why can the vacancy not slip round through the second neighbours? How many such paths are there? Could it avoid the third neighbours by going further out? And what does the third-neighbour site do to the donor's motion in numbers?

**Answer**

The statement in your notes is right for the six-membered ring, but not for every path. What every return by a different neighbour requires is a site three bonds from the donor. There are two kinds of such site, third and fifth neighbours by distance, and the shortest returns can use only the first kind.

**Setting up the lattice**

Take an unrelaxed diamond lattice, with the donor fixed at the origin while the vacancy walks. The vacancy hops along bonds and may not enter the donor site, since that would be an exchange. Measure lengths in units of \(a/4\), with \(a\) the cubic lattice constant. The four bonds from the donor are

\[
t_1=(1,1,1),\quad t_2=(1,-1,-1),\quad t_3=(-1,1,-1),\quad t_4=(-1,-1,1).
\]

They obey \(t_i\cdot t_i=3\), \(t_i\cdot t_j=-1\) for \(i\ne j\), and \(t_1+t_2+t_3+t_4=0\). A hop from the donor's sublattice adds some \(t_m\); a hop from the other sublattice subtracts one. Below, different letters \(i,j,k\) mean different bonds unless stated otherwise.

The first neighbours are \(t_i\). From \(t_i\), subtracting \(t_i\) gives the forbidden donor site, and subtracting \(t_j\) gives a second neighbour \(t_i-t_j\), at squared distance \(3+3+2=8\).

**Why the second neighbours are not enough**

From \(t_i-t_j\) there are four hops:

- Adding \(t_j\) leads back to \(t_i\).
- Adding \(t_k\), with two choices of \(k\), leads to \(t_i+t_k-t_j\). Its squared distance is \(9+2(-1+1+1)=11\), a third neighbour.
- Adding \(t_i\) leads to \(2t_i-t_j\). Its squared distance is \(12+3+4=19\), a fifth neighbour.

So each second neighbour touches one first neighbour, and no other second neighbour. A vacancy confined to these two shells sees just four sites: \(t_i\) and its three outer neighbours. It cannot turn around the donor without going a third bond away.

**The shortest returns**

Different first neighbours lie on the same sublattice, so the number of hops between them is even. Two hops would need a common neighbour, and the only one is the donor. Four hops are therefore the minimum, with the middle site three bonds away.

Could that middle site be a fifth neighbour? From \(2t_i-t_j\), subtracting \(t_i\) returns to \(t_i-t_j\). Subtracting \(t_j\) gives squared distance 32, and subtracting either other bond gives 24. It touches one second neighbour only, so a four-hop path entering it must go back the way it came.

A third neighbour behaves differently. From \(t_i+t_k-t_j\), subtracting \(t_k\) gives \(t_i-t_j\), while subtracting \(t_i\) gives \(t_k-t_j\), which belongs to the different first neighbour \(t_k\). The shortest return is thus

\[
t_i\to t_i-t_j\to t_i+t_k-t_j\to t_k-t_j\to t_k .
\]

For given \(i\) and \(k\), the label \(j\) can be either of the two remaining bonds. There are two shortest paths to each of three destinations, six in all. Direct enumeration of walks of one, two, three and four hops gives 0, 0, 0 and 6 returns by a different neighbour. Adding the donor closes each path into a six-membered ring. The six pairs of first neighbours, with two rings each, give twelve rings through the donor.

For silicon, with the rough value \(a=5.43\) angstrom, the far point lies \(\sqrt{11}\,a/4=4.50\) angstrom from the donor.

**Avoiding the third neighbours**

A path that avoids them must leave through some \(2t_i-t_j\) and come in through some \(2t_k-t_l\), where \(k\ne i\), \(j\ne i\) and \(l\ne k\). These sites are separated by

\[
\Delta=2t_i-2t_k+t_l-t_j .
\]

Two hops make one same-sublattice step, of the form \(t_m-t_n\) or zero. Because the coefficients of \(\Delta\) add to zero, its expansion in the four \(t\)'s is unique, and the least number of steps is the sum of its positive coefficients. This is two if \(l=j\), and three otherwise.

When \(l=j\), \(\Delta=2(t_i-t_k)\), so both steps of a two-step route must be the same. Its midpoint is

\[
(2t_i-t_j)-(t_i-t_k)=t_i+t_k-t_j,
\]

which is a third neighbour. Avoiding it costs at least three steps, or six hops. Two hops out and two hops in bring the total to at least ten. This path achieves ten:

\[
\begin{aligned}
&(1,1,1),(0,2,2),(1,3,3),(0,4,4),(-1,5,3),(-2,4,2),\\
&(-3,5,1),(-4,4,0),(-3,3,-1),(-2,2,0),(-1,1,-1).
\end{aligned}
\]

Its squared distances are 3, 8, 19, 32, 35, 24, 35, 32, 19, 8, 3, with no 11 among them.

**What this costs in energy**

Geometry does not say how often a path is used. For that, take a simple model in which the vacancy energy is \(-B_1,-B_2,-B_3\) in shells 1, 2, 3 and zero beyond, with \(B_1>B_2>B_3>0\). Let the saddle between sites \(i\) and \(j\) lie at \(E_m+(E_i+E_j)/2\), where \(E_m\) is the free-vacancy hop barrier.

Measured from shell 1, the two saddles on the ring path are \(E_m+(B_1-B_2)/2\) and \(E_m+B_1-(B_2+B_3)/2\). The second is higher because \(B_1>B_3\), hence

\[
E_{\rm ring}=E_m+B_1-\frac{B_2+B_3}{2}.
\]

A detour avoiding shell 3 must cross a bond between two zero-energy sites, so its barrier is \(E_m+B_1\), the same as for dissociation.

I use round values \(B_1=1.0\), \(B_2=0.6\), \(B_3=0.3\) and \(E_m=0.4\) eV. Then \(E_{\rm ring}=0.4+1.0-0.45=0.95\) eV, against 1.40 eV for the detour.

**How often the vacancy turns**

Let \(w_{ab}=\nu\exp\{-[E_m+(E_b-E_a)/2]/kT\}\) be the rate for one bond from shell \(a\) to shell \(b\), with attempt frequency \(\nu\). First count any exit beyond shell 3 as a loss.

From a second neighbour, let \(p_1\) be the chance of hopping to its first neighbour and \(p_3\) the chance for each of its two third neighbours. From a third neighbour, let \(r\) be the chance for each of its two second neighbours:

\[
p_1=\frac{w_{21}}{w_{21}+2w_{23}+w_{2,\rm out}},\quad
p_3=\frac{w_{23}}{w_{21}+2w_{23}+w_{2,\rm out}},\quad
r=\frac{w_{32}}{2w_{32}+2w_{3,\rm out}} .
\]

Set \(x=p_3r\). For fixed \(j\), the three sites \(t_i-t_j\) and the three third neighbours between them form a closed hexagon. Start from \(t_i\) and let \(u\) be the chance, from its own second neighbour, of next reaching a different first neighbour. Let \(v\) be the chance of the same outcome from either other second neighbour of that hexagon. The two ways round give

\[
u=2xu+2xv,\qquad v=p_1+xu+3xv .
\]

The first equation gives \(v=(1-2x)u/(2x)\). Inserting this in the second and multiplying by \(2x\),

\[
[(1-3x)(1-2x)-2x^2]\,u=2xp_1 .
\]

The bracket is \(1-5x+4x^2=(1-x)(1-4x)\), so

\[
u=\frac{2xp_1}{(1-x)(1-4x)} .
\]

The chance \(R\) of reaching any first neighbour is the same from all three second neighbours, so \(R=p_1+4xR\), or \(R=p_1/(1-4x)\). Three bonds lead from shell 1 to shell 2. The turning and loss rates are therefore

\[
g=3w_{12}u,\qquad \kappa=3w_{12}(1-R).
\]

At low temperature \(p_1\to1\), \(r\to1/2\) and \(x\to w_{23}/(2w_{21})\). Then \(g\to3w_{12}w_{23}/w_{21}=3\nu e^{-E_{\rm ring}/kT}\): the exponents combine to the ring barrier. The slope of \(\ln g\) against \(-1/kT\) near 100 K is 0.950 eV, as it should be.

**What turning does for the donor**

Let \(w_x\) be the exchange rate, \(d=\sqrt3\,a/4\) the bond length and \(n\) the unit vector from donor to vacancy. An exchange moves the donor by \(d\,n\) and leaves the vacancy in direction \(-n\). Turning chooses each other direction at rate \(g/3\). Since the four directions add to zero, the other three add to \(-n\), and

\[
\frac{d\langle n\rangle}{dt}=-g\langle n\rangle-\frac g3\langle n\rangle=-\frac{4g}{3}\langle n\rangle .
\]

Averaging over the waiting time to the next exchange, with loss included, gives a mean next jump direction of \(-qn\), where

\[
q=\frac{w_x}{w_x+4g/3+\kappa}.
\]

The mean number of exchanges before loss is \(w_x/\kappa\), and a jump \(m\) exchanges later has correlation \((-q)^m\). Summing squares and cross terms,

\[
\langle X^2\rangle=d^2\frac{w_x}{\kappa}\left[1+2\sum_{m\ge1}(-q)^m\right]
=d^2\frac{w_x}{\kappa}\frac{1-q}{1+q}
=d^2\frac{w_x}{\kappa}\,\frac{4g/3+\kappa}{2w_x+4g/3+\kappa}.
\]

For small \(\kappa\) this must equal \(6D/\kappa\), which gives the diffusivity of a bound pair:

\[
D=\frac{d^2w_xg}{3(3w_x+2g)} .
\]

If exchange is fast, \(D\to d^2g/9\), limited by turning. If turning is fast, \(D\to d^2w_x/6\). Without turning, \(D=0\) and \(\langle X^2\rangle=d^2w_x/(2w_x+\kappa)<d^2/2\): the donor merely toggles across one bond.

**Numbers at 1273 K**

Take \(\nu=10^{13}\) 1/s and an exchange barrier of 0.8 eV. With \(kT=0.110\) eV, \(p_1=0.915\), \(p_3=0.0377\) and \(r=0.470\), so \(x=0.0177\). Then

\[
u=\frac{2(0.01768)(0.9151)}{(0.9823)(0.9293)}=0.0354,\qquad
R=\frac{0.9151}{0.9293}=0.985 .
\]

With \(w_{12}=4.21\times10^{10}\) 1/s, \(g=4.48\times10^9\) and \(\kappa=1.93\times10^9\) 1/s. The exchange rate is \(w_x=6.80\times10^9\) 1/s and \(d=2.35\) angstrom. These give \(D=1.9\times10^{-7}\) cm2/s and an rms donor displacement of 2.7 angstrom before the first exit. With turning switched off and the other rates fixed, it is 1.6 angstrom. Here \(\kappa\) is about a third of \(4g/3\), so it is not small: the displacement comes from the full expression for \(\langle X^2\rangle\), while the small-\(\kappa\) form \(\sqrt{6D/\kappa}\) would give 2.4 angstrom instead of 2.7.

In this first-exit model, cooling to 873 K raises the displacement to 4.2 angstrom. The lowest exit saddle, from shell 2 to shell 5, is \(E_m+B_1-B_2/2=1.10\) eV, above both the ring and exchange barriers, so cooling suppresses loss more strongly. Setting \(B_3=0\) at 1273 K, with the other energies fixed, raises the ring barrier to 1.10 eV too and reduces the displacement to 2.2 angstrom.

**An exit is usually not a final loss**

Following the vacancy outside shell 3 changes the turning rate little, but the range a great deal. Extrapolating to an infinite loss radius gives \(g=4.9\times10^9\) and \(\kappa=9.4\times10^7\) 1/s. With this \(g\), the bound-pair diffusivity is \(D=2.0\times10^{-7}\) cm2/s, slightly above the first-exit value of \(1.9\times10^{-7}\) cm2/s. The loss rate falls by a factor of about 20, so about 95% of first exits end with a return to some first neighbour. The donor range becomes about 11 angstrom (1.1 nm), instead of 2.7. At a finite loss radius of 32.6 angstrom it is 10.5 angstrom, so this long-range part converges slowly.

For a negative vacancy near a positive donor, add a Coulomb tail without carrier screening, \(-1/(\epsilon r)\) in atomic units, beyond shell 3. With \(\epsilon=11.7\) it is \(-0.23\) eV at shell 4. At the same 32.6 angstrom loss radius and fixed \(B_1,B_2,B_3\), the range falls from 10.5 to 6.5 angstrom. The permittivity used here is the room-temperature one; it is somewhat larger in hot silicon, and a value of 13 would give 6.8 angstrom.

An attractive tail that shortens the range looks odd, but here it does not deepen shell 1. It lowers the outer saddles. The walk is equivalent to a resistor network whose bond conductances are proportional to \(e^{-(E_i+E_j)/2kT}\). Lowering outer energies raises those conductances, so the total conductance from shell 1 to the loss boundary cannot fall. With the weight of shell 1 fixed, \(\kappa\) rises, here by a factor of about 2.7. The turning rate \(g\) rises by only about 2%, so the larger \(\kappa\) shortens the range.

**How far to trust this for real silicon**

The energies are round model parameters in the rough regime of a phosphorus-vacancy pair, whose binding and reorientation barriers are of order 1 eV; 1273 K is a plausible implant-anneal temperature. They are not computed silicon properties. Charge is one assumption that real doped silicon breaks. With \(B_1,B_2,B_3\) held fixed, the unscreened tail above shortens the range by about 38% at a loss radius of 32.6 angstrom, or by about 32% when both ranges are extrapolated to infinite radius. With a screening length of 22 angstrom, roughly that of intrinsic silicon at 1273 K, the range at the 32.6 angstrom loss radius is 7.7 angstrom, a shift of about 26%; heavier doping screens more strongly and reduces the shift further. The sign of this shift comes from treating \(B_1,B_2,B_3\) as total bindings that already contain the Coulomb energy. If the unscreened Coulomb energy is instead added in shells 1 to 3 as well, with the exchange barrier unchanged, the range at the 32.6 angstrom loss radius rises from 10.5 to about 29 angstrom. The model therefore does not show that charge shortens the range of a real pair.

Several inward hops have low barriers at 1273 K. Without a Coulomb tail, the lowest is \(E_m-B_2/2=0.10\) eV, or 0.9 \(kT\), from shell 5 to shell 2. Next come 0.20 eV, or 1.8 \(kT\), from shell 2 to shell 1 (the only hop covered by the line "Lowest hop barrier" in the output), and 0.25 eV, or 2.3 \(kT\), from shell 3 to shell 2 and from outside into shell 3. Treating hops as independent, thermally activated events is doubtful there, and the absolute rates are rough. Also, \(D\) neglects time spent off shell 1, about 8% of the bound time at equilibrium; counting it lowers the first-exit value from \(1.9\times10^{-7}\) to \(1.8\times10^{-7}\) cm2/s. Relaxation, changes of charge state, other donors and self-interstitials are left out. Under intrinsic conditions phosphorus in silicon diffuses mainly with self-interstitials, so \(D\) must not be used as its overall diffusivity: it applies only while a donor is paired with a vacancy.

The shell census and most of the values above are in the numerical output below.

## Values computed for the example and the checks

```
Lattice constant (rough, Si): 5.43 angstrom
Shell 1: squared distance 3 (a/4)^2, 4 sites, 2.351 angstrom
Shell 2: squared distance 8 (a/4)^2, 12 sites, 3.840 angstrom
Shell 3: squared distance 11 (a/4)^2, 12 sites, 4.502 angstrom
Shell 4: squared distance 16 (a/4)^2, 6 sites, 5.430 angstrom
Shell 5: squared distance 19 (a/4)^2, 12 sites, 5.917 angstrom
Squared distances of the neighbours of a shell-2 site: (3, 11, 11, 19)
Same for a shell-3 site: (8, 8, 16, 24)
Same for a shell-5 site: (8, 24, 24, 32)
Sites reachable within shells 1 and 2: 4
Returns by another neighbour in 1,2,3,4 hops: [0, 0, 0, 6]
Shortest paths to each other neighbour: [2, 2, 2]
Six-membered rings through the donor: 12
Example ring path (a/4): (1, 1, 1) (0, 2, 2) (-1, 3, 1) (-2, 2, 0) (-1, 1, -1)
Shortest return avoiding shell 3: 10 hops
Example detour, first part (a/4): (1, 1, 1) (0, 2, 2) (1, 3, 3) (0, 4, 4) (-1, 5, 3) (-2, 4, 2)
Example detour, second part (a/4): (-3, 5, 1) (-4, 4, 0) (-3, 3, -1) (-2, 2, 0) (-1, 1, -1)
Squared distances along the detour: [3, 8, 19, 32, 35, 24, 35, 32, 19, 8, 3]
Closed hexagons made of shells 2 and 3: 4
Model B1, B2, B3, Em, Ex: 1.0, 0.6, 0.3, 0.4, 0.8 eV
Attempt frequency: 1.0e+13 1/s; temperature: 1273 K
kT: 0.1097 eV
Ring barrier: 0.950 eV; detour/dissociation: 1.400 eV
Slope of ln g near 100 K: 0.9500 eV
Hop rate w12 to one shell-2 site: 4.213e+10 1/s
p1, p3, r, x: 0.9151, 0.0377, 0.4695, 0.01768
Chance u of a different neighbour: 0.03545; T of any: 0.98474
Turning rate g: 4.480e+09 1/s; loss rate kappa: 1.929e+09 1/s
Exchange rate wx: 6.805e+09 1/s; bond length: 2.351 angstrom
Bound-pair diffusivity D: 1.913e-07 cm2/s
Donor rms range at loss: 2.676 angstrom = 0.2676 nm
Same with turning switched off: 1.556 angstrom
Same at 873 K: 4.247 angstrom
Same at 1273 K with B3 = 0: 2.170 angstrom
Neglected effects at the main temperature:
Loss radius 16.3 angstrom: g 4.883e+09, kappa 1.400e+08 1/s, range 9.391 angstrom
Loss radius 24.4 angstrom: g 4.896e+09, kappa 1.207e+08 1/s, range 10.115 angstrom
Loss radius 32.6 angstrom: g 4.901e+09, kappa 1.128e+08 1/s, range 10.460 angstrom
Range shift, last two radii: 0.345 angstrom
Infinite radius: g 4.915e+09, kappa 9.448e+07 1/s, range 11.431 angstrom
Relative permittivity (rough): 11.7; Coulomb energy at shell 4: -0.227 eV
With Coulomb tail, loss radius 32.6 angstrom: range 6.472 angstrom
Bound time share spent in shells 2 and 3: 7.7 %
Lowest hop barrier: 0.20 eV = 1.82 kT
```
